**Potential reference and relaxation volume of charged vacancies**

The program tests that the relaxation volume $\Omega=PV/B$ of a defect of charge $Q$ changes by $-(Q/B)\,d\phi_0/d\ln V$ when the potential zero moves by $\phi_0(V)$; here $P$ is the defect pressure, $V$ the cell volume and $B$ the bulk modulus. It relaxes vacancies in a rigid-ion rock-salt oxide and asserts that the Madelung energy, the bulk modulus, the carrier terms and the virial pressure agree with independent evaluations. It replaces point ions by nested Gaussian charges with practically the same outer field and asserts that $PV$ changes by $Q\phi_0$: the output shows $-3.823$ eV against $-3.821$ eV for the charged cell, and $-0.001$ eV for a neutral one. It also asserts that a neutral cell with an oxygen vacancy and two spread electrons agrees within 10% with the sum of separate calculations, and that its zero-pressure expansion agrees within 15% with $PV/B$. The printed values for 216 sites are 13.54, 13.60 and 13.79 Å$^3$ for the cell, the sum and the expansion. The bare $V_{\rm O}^{2+}$ gives 2.48 or −15.34 Å$^3$, depending on the reference. The change from 64 to 216 sites shows that a finite-size error remains.

## Numerical verification

```python
"""
Result under test: the relaxation volume Omega = P V / B of a defect of charge Q,
taken from the pressure P of its periodic cell, changes by -(Q/B) dphi0/dlnV when
the electrostatic potential is re-referenced by phi0(V). For neutral sets of
defects and carriers the change cancels.
Model: rock-salt oxide of rigid ions +Z, -Z (units of e), spacing R0, with
nearest-neighbour repulsion A exp(-r/RHO). Charged cells have a uniform background.
Lengths nm, energies eV, E2 = e^2 (Gaussian) in eV nm. PV means -dE/dlnV in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erfc
from scipy.optimize import minimize
from pyscf import gto, scf

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
GPA = sc.e * 1e27 / 1e9                 # one eV/nm^3 in GPa
Z, R0, RHO = 2.0, 0.21, 0.030
V_PAIR = 2 * R0**3

# Madelung constant from a rapidly convergent series, independent of Ewald sums
odd = np.arange(1, 40, 2)
MAD = 12 * np.pi * np.sum(
    1 / np.cosh(0.5 * np.pi * np.hypot(odd[:, None], odd[None, :]))**2)
A = MAD * Z**2 * E2 * RHO / (6 * R0**2) * np.exp(R0 / RHO)   # zero pressure at R0
B = MAD * Z**2 * E2 * (R0 / RHO - 2) / (18 * R0**4)          # eV/nm^3

# Ewald sum in a cubic cell of unit edge
X = 4.0
SPLIT = 2 * X
NMAX = int(4 * X * X / (2 * np.pi))
rng = np.arange(-NMAX, NMAX + 1)
K = np.array(np.meshgrid(rng, rng, rng, indexing="ij")).reshape(3, -1).T
half = (K[:, 0] > 0) | ((K[:, 0] == 0) & (K[:, 1] > 0)) | (
    (K[:, 0] == 0) & (K[:, 1] == 0) & (K[:, 2] > 0))
K = K[half & ((K**2).sum(1) <= (NMAX + 0.2)**2)]
G = 2 * np.pi * K
G2 = (G**2).sum(1)
WG = np.exp(-G2 / (4 * SPLIT**2)) / G2


def coulomb(frac, q):
    """Energy and gradient in units of e^2/L; mean potential is zero."""
    d = frac[:, None, :] - frac[None, :, :]
    d -= np.round(d)
    r2 = np.einsum("ijk,ijk->ij", d, d)
    np.fill_diagonal(r2, 1.0)
    r = np.sqrt(r2)
    f = erfc(SPLIT * r) / r
    np.fill_diagonal(f, 0.0)
    slope = -(f / r + 2 * SPLIT / np.sqrt(np.pi) * np.exp(-SPLIT**2 * r2) / r) / r
    np.fill_diagonal(slope, 0.0)
    grad = np.einsum("ij,ijk->ik", slope * np.outer(q, q), d)
    ph = np.exp(2j * np.pi * frac[:, :, None] * rng)
    e = (ph[:, 0][:, K[:, 0] + NMAX] * ph[:, 1][:, K[:, 1] + NMAX]
         * ph[:, 2][:, K[:, 2] + NMAX])
    s = q @ e
    u = 0.5 * q @ f @ q + 4 * np.pi * np.sum(WG * np.abs(s)**2)
    im = e.imag * s.real - e.real * s.imag
    grad -= 8 * np.pi * q[:, None] * (im @ (WG[:, None] * G))
    u -= SPLIT / np.sqrt(np.pi) * np.sum(q**2)
    u -= np.pi * q.sum()**2 / (2 * SPLIT**2)
    return u, grad


def crystal(n, missing=()):
    """n^3 sites; returns fractional positions, charges, neighbour bonds."""
    sites = np.array([(i, j, k) for i in range(n) for j in range(n)
                      for k in range(n) if (i, j, k) not in missing])
    q = np.where(sites.sum(1) % 2 == 0, Z, -Z)
    d = (sites[:, None, :] - sites[None, :, :]) / n
    d -= np.round(d)
    dist = n * np.sqrt((d**2).sum(2))
    i, j = np.where((dist > 0.5) & (dist < 1.2))
    keep = i < j
    return sites / n, q, (i[keep], j[keep])


def energy(frac, q, bonds, L):
    """Total energy, gradient per fractional coordinate, and PV."""
    u, g = coulomb(frac, q)
    i, j = bonds
    d = frac[i] - frac[j]
    d -= np.round(d)
    r = L * np.sqrt((d**2).sum(1))
    rep = A * np.exp(-r / RHO)
    g = g * E2 / L
    pull = -(rep / RHO / r)[:, None] * d * L**2
    np.add.at(g, i, pull)
    np.add.at(g, j, -pull)
    return E2 * u / L + rep.sum(), g, (E2 * u / L + np.sum(r * rep) / RHO) / 3


def relax(start, q, bonds, L):
    """Relax all ions at fixed cell; returns positions, energy, PV."""
    unit = 0.02                          # nm per optimiser coordinate

    def fun(y):
        e, g, _ = energy(start + y.reshape(-1, 3) * unit / L, q, bonds, L)
        return e, g.ravel() * unit / L

    res = minimize(fun, np.zeros(start.size), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=150, ftol=1e-13, gtol=4e-5, maxcor=20))
    frac = start + res.x.reshape(-1, 3) * unit / L
    e, g, pv = energy(frac, q, bonds, L)
    assert np.abs(g / L).max() < 0.05, "ions not relaxed (force in eV/nm)"
    assert np.abs(frac - start).max() * L < 0.3 * R0, "ion left its site"
    return frac, e, pv


# --- perfect crystal: Madelung energy, zero pressure, bulk modulus
fb, qb, bb = crystal(4)
L4, L6 = 4 * R0, 6 * R0
u_bulk = coulomb(fb, qb)[0]
assert abs(-u_bulk / (32 * Z**2 * 4) - MAD) < 1e-5
assert abs(energy(fb, qb, bb, L4)[2]) < 1e-2
h = 2e-3                                 # step in lnV
pv_p = energy(fb, qb, bb, L4 * np.exp(h / 3))[2] / (L4**3 * np.exp(h))
pv_m = energy(fb, qb, bb, L4 * np.exp(-h / 3))[2] / (L4**3 * np.exp(-h))
B_num = -(pv_p - pv_m) / (2 * h)
assert abs(B_num / B - 1) < 1e-3


# --- carriers: energy to put charge evenly on one sublattice
def carrier_energy(L, cations, added):
    mask = (qb > 0) == cations
    eta = 0.01
    up = energy(fb, qb + added * eta * mask, bb, L)[0]
    dn = energy(fb, qb - added * eta * mask, bb, L)[0]
    return (up - dn) / (2 * eta * mask.sum())


pv_carrier = MAD * Z * E2 / (3 * R0)     # derived, same for electron and hole
for cations, added in ((True, -1), (False, +1)):
    num = -(carrier_energy(L4 * np.exp(h / 3), cations, added)
            - carrier_energy(L4 * np.exp(-h / 3), cations, added)) / (2 * h)
    assert abs(num - pv_carrier) < 1e-3

# --- vacancies, and a neutral cell with an O vacancy plus two spread electrons
pv = {}
saved = {}
for n in (4, 6):
    L = n * R0
    for name, gone in (("VO", (1, 0, 0)), ("VM", (0, 0, 0))):
        f, q, b = crystal(n, (gone,))
        fr, e, p = relax(f, q, b, L)
        pv[name, n] = p
        saved[name, n] = (fr, q, b, e)
    fr, q, b, _ = saved["VO", n]
    qn = q - 2 * (q > 0) / np.sum(q > 0)
    assert abs(qn.sum()) < 1e-10
    fn, _, pn = relax(fr, qn, b, L)
    pv["VO+2e", n] = pn
    saved["VO+2e", n] = (fn, qn, b)

# virial pressure against the derivative of re-relaxed energies
fr, q, b, _ = saved["VO", 4]
ep = relax(fr, q, b, L4 * np.exp(h / 3))[1]
em = relax(fr, q, b, L4 * np.exp(-h / 3))[1]
pv_fd = -(ep - em) / (2 * h)
assert abs(pv_fd - pv["VO", 4]) < 0.03

# separate calculations add up to the explicit neutral cell
sum4 = pv["VO", 4] + 2 * pv_carrier
sum6 = pv["VO", 6] + 2 * pv_carrier
assert abs(pv["VO+2e", 6] / sum6 - 1) < 0.10

# true zero-pressure volume of the neutral cell against P V / B
fn, qn, b = saved["VO+2e", 6]
V0 = L6**3
V1 = V0 + pv["VO+2e", 6] / B
P0 = pv["VO+2e", 6] / V0
P1 = relax(fn, qn, b, V1**(1 / 3))[2] / V1
dV_true = (V1 - V0) * P0 / (P0 - P1)
assert abs(dV_true * B / pv["VO+2e", 6] - 1) < 0.15   # mostly finite strain

# --- same outer field, other inner structure: nested Gaussian charges per ion
CORES = {1: ((6, 0.015), (-4, 0.025)), -1: ((4, 0.015), (-6, 0.025))}


def structured(frac, q, L):
    """Reciprocal-space energy (constant self energy kept) and phi0 in V."""
    pos, c, s = [], [], []
    for x, qi in zip(frac, q):
        for charge, width in CORES[int(np.sign(qi))]:
            pos.append(x)
            c.append(charge)
            s.append(width)
    pos, c, s = np.array(pos), np.array(c, float), np.array(s)
    m = np.arange(-47, 48)
    g = 2 * np.pi * m / L
    t = [np.exp(2j * np.pi * pos[:, a, None] * m - 0.5 * (s[:, None] * g)**2)
         for a in range(3)]
    xy = ((c[:, None] * t[0])[:, :, None] * t[1][:, None, :]).reshape(len(c), -1)
    S2 = np.abs(xy.T @ t[2])**2
    gg = ((g**2)[:, None] + (g**2)[None, :]).reshape(-1, 1) + (g**2)[None, :]
    zero = gg == 0
    gg[zero] = 1.0
    S2[zero] = 0.0
    return (2 * np.pi * E2 / L**3 * np.sum(S2 / gg),
            2 * np.pi * E2 / L**3 * np.sum(c * s**2))


shift = {}
f_pair, q_pair, _ = crystal(4, ((0, 0, 0), (2, 2, 1)))
for name, f, q in (("charged", saved["VO", 4][0], saved["VO", 4][1]),
                   ("neutral", f_pair, q_pair)):
    pv_str = -(structured(f, q, L4 * np.exp(h / 3))[0]
               - structured(f, q, L4 * np.exp(-h / 3))[0]) / (2 * h)
    pv_point = E2 * coulomb(f, q)[0] / L4 / 3
    phi_cell = structured(f, q, L4)[1]
    shift[name] = (pv_str - pv_point, q.sum() * phi_cell, phi_cell)
    assert abs(shift[name][0] - shift[name][1]) < 0.03
assert abs(shift["charged"][0]) > 1.0    # the effect is far above the tolerance

# --- mean potential of real ions: electronic <r^2> from Hartree-Fock
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
mg = gto.M(atom="Mg 0 0 0", charge=2, basis="def2-tzvp", verbose=0)
ox = gto.M(atom="O 0 0 0", charge=-2, basis="def2-tzvp", verbose=0)
mf_mg = scf.RHF(mg).run()
hcore = ox.intor("int1e_kin") + ox.intor("int1e_nuc")
for i in range(-2, 3):
    for j in range(-2, 3):
        for k in range(-2, 3):
            if (i, j, k) != (0, 0, 0):
                w = 0.5 ** sum(abs(t) == 2 for t in (i, j, k))
                charge = w * (Z if (i + j + k) % 2 else -Z)
                with ox.with_rinv_origin(np.array([i, j, k]) * R0 / bohr):
                    hcore = hcore - charge * ox.intor("int1e_rinv")
mf_ox = scf.RHF(ox)
mf_ox.get_hcore = lambda *args: hcore
mf_ox.kernel()
assert mf_mg.converged and mf_ox.converged
r2_mg = np.sum(mf_mg.make_rdm1() * mg.intor("int1e_r2")) * bohr**2
r2_ox = np.sum(mf_ox.make_rdm1() * ox.intor("int1e_r2")) * bohr**2
phi0 = -2 * np.pi * E2 * (r2_mg + r2_ox) / (3 * V_PAIR)

# --- sizes of neglected effects
A3 = 1000 / B                            # eV -> A^3 of relaxation volume
eps_inf = 3.0
polar = (1 - 1 / eps_inf) * Z**2 * E2 / (6 * R0)
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18 * (np.pi / (2 * R0))**2
r_hot = R0 * (1 + 1e-5 * 1000)
rep_hot = 6 * A * np.exp(-r_hot / RHO)
d1 = MAD * Z**2 * E2 / r_hot**2 - rep_hot / RHO
d2 = -2 * MAD * Z**2 * E2 / r_hot**3 + rep_hot / RHO**2
B_hot = d2 / (18 * r_hot) - d1 / (9 * r_hot**2)

vo, vm, el = pv["VO", 6] * A3, pv["VM", 6] * A3, pv_carrier * A3
sh = phi0 * A3
print(f"ion spacing r0 = {R0:.3f} nm, repulsion range = {RHO:.3f} nm, Z = {Z:.0f}")
print(f"e^2 = {E2:.5f} eV nm, Madelung constant = {MAD:.6f}")
print(f"repulsion prefactor A = {A:.1f} eV")
print(f"volume per formula unit = {V_PAIR*1000:.3f} A^3")
print(f"bulk modulus: formula {B*GPA:.2f}, from cell {B_num*GPA:.2f} GPa")
print(f"bulk modulus = {B:.1f} eV/nm^3; 1 eV of PV gives {A3:.4f} A^3")
print("-- point-ion reference (mean potential of point ions = 0)")
for n in (4, 6):
    print(f"{n**3} sites: PV of V_O(2+) {pv['VO', n]:.3f} eV,"
          f" V_Mg(2-) {pv['VM', n]:.3f} eV")
print(f"pressure of V_O(2+) cell, 216 sites = {pv['VO', 6]/V0*GPA:.3f} GPa")
print(f"64 sites, PV of V_O from re-relaxed energies = {pv_fd:.3f} eV")
print(f"PV of one electron or one hole = {pv_carrier:.3f} eV")
print("-- same outer fields, ions with inner structure, 64 sites")
print(f"reference shift phi0 in V_O cell = {shift['charged'][2]:.4f} V")
print(f"V_O cell: PV change {shift['charged'][0]:.4f}, Q phi0"
      f" {shift['charged'][1]:.4f} eV")
print(f"neutral vacancy pair: phi0 {shift['neutral'][2]:.4f} V,"
      f" PV change {shift['neutral'][0]:.5f} eV")
print("-- reference: mean potential of all nuclei and electrons in the perfect crystal = 0")
print(f"sum of <r^2> over electrons: Mg2+ {r2_mg:.5f}, O2- {r2_ox:.5f} nm^2")
print(f"phi0 = {phi0:.3f} V; shift of Omega per charge +e = {sh:.3f} A^3")
print("-- relaxation volumes, 216 sites, A^3: point-ion / all-charge reference")
for label, value, charge in (
        ("V_O(2+)", vo, 2), ("V_Mg(2-)", vm, -2), ("electron", el, -1),
        ("hole", el, 1), ("V_O(2+) + 2 electrons", vo + 2 * el, 0),
        ("V_Mg(2-) + 2 holes", vm + 2 * el, 0),
        ("V_O(2+) + V_Mg(2-)", vo + vm, 0), ("electron + hole", 2 * el, 0),
        ("V_O(2+) - 2 holes", vo - 2 * el, 0)):
    print(f"{label}: {value:.2f} / {value + charge * sh:.2f}")
print("-- explicit neutral cell, V_O with 2 electrons spread over cations")
print(f"64 sites: cell {pv['VO+2e', 4]*A3:.2f}, sum of parts {sum4*A3:.2f} A^3")
print(f"216 sites: cell {pv['VO+2e', 6]*A3:.2f}, sum of parts {sum6*A3:.2f} A^3")
print(f"216 sites: true volume change at zero pressure = {dV_true*1000:.2f} A^3")
print("-- sizes of neglected effects")
print(f"V_O(2+): 64 sites {pv['VO', 4]*A3:.2f}, 216 sites {vo:.2f},"
      f" rough 1/L limit {3*vo - 2*pv['VO', 4]*A3:.2f} A^3")
print(f"electronic polarisation, cavity estimate without ionic screening (rough eps_inf {eps_inf:.0f}):"
      f" about {polar*A3:.1f} A^3 per vacancy, a large overestimate for relaxed ions")
print(f"band-edge kinetic energy scale {kin:.2f} eV:"
      f" about {2*kin/3*A3:.1f} A^3 per electron")
print(f"static bulk modulus at the spacing after 1000 K heating (rough 1e-5 per K) = {B_hot*GPA:.1f} GPa")
print("finished without a failed check")
```

Output:

```
ion spacing r0 = 0.210 nm, repulsion range = 0.030 nm, Z = 2
e^2 = 1.43996 eV nm, Madelung constant = 1.747565
repulsion prefactor A = 1251.5 eV
volume per formula unit = 18.522 A^3
bulk modulus: formula 230.34, from cell 230.35 GPa
bulk modulus = 1437.7 eV/nm^3; 1 eV of PV gives 0.6956 A^3
-- point-ion reference (mean potential of point ions = 0)
64 sites: PV of V_O(2+) 1.995 eV, V_Mg(2-) 1.995 eV
216 sites: PV of V_O(2+) 3.572 eV, V_Mg(2-) 3.572 eV
pressure of V_O(2+) cell, 216 sites = 0.286 GPa
64 sites, PV of V_O from re-relaxed energies = 1.996 eV
PV of one electron or one hole = 7.989 eV
-- same outer fields, ions with inner structure, 64 sites
reference shift phi0 in V_O cell = -1.9104 V
V_O cell: PV change -3.8227, Q phi0 -3.8208 eV
neutral vacancy pair: phi0 -1.8928 V, PV change -0.00105 eV
-- reference: mean potential of all nuclei and electrons in the perfect crystal = 0
sum of <r^2> over electrons: Mg2+ 0.01323, O2- 0.06547 nm^2
phi0 = -12.815 V; shift of Omega per charge +e = -8.913 A^3
-- relaxation volumes, 216 sites, A^3: point-ion / all-charge reference
V_O(2+): 2.48 / -15.34
V_Mg(2-): 2.48 / 20.31
electron: 5.56 / 14.47
hole: 5.56 / -3.36
V_O(2+) + 2 electrons: 13.60 / 13.60
V_Mg(2-) + 2 holes: 13.60 / 13.60
V_O(2+) + V_Mg(2-): 4.97 / 4.97
electron + hole: 11.11 / 11.11
V_O(2+) - 2 holes: -8.63 / -8.63
-- explicit neutral cell, V_O with 2 electrons spread over cations
64 sites: cell 12.33, sum of parts 12.50 A^3
216 sites: cell 13.54, sum of parts 13.60 A^3
216 sites: true volume change at zero pressure = 13.79 A^3
-- sizes of neglected effects
V_O(2+): 64 sites 1.39, 216 sites 2.48, rough 1/L limit 4.68 A^3
electronic polarisation, cavity estimate without ionic screening (rough eps_inf 3): about 2.1 A^3 per vacancy, a large overestimate for relaxed ions
band-edge kinetic energy scale 2.13 eV: about 1.0 A^3 per electron
static bulk modulus at the spacing after 1000 K heating (rough 1e-5 per K) = 204.8 GPa
finished without a failed check
```
